The linear Jahn–Teller ring of tetrahedral d¹ vanadium tetrachloride

A geometry optimisation of vanadium tetrachloride, a possible vapour precursor for deposition, can end at a slightly distorted tetrahedron. One must then decide whether to treat that structure as the molecule, with one set of harmonic frequencies, or as one point on a path along which the nuclei move freely. The choice affects the zero-point energy and the thermochemistry. It depends on the shape of the lower potential sheet near the tetrahedron and on the size of the energies along it.

**Setting and assumptions**

Put vanadium at the origin and the four chlorines along (s_x, s_y, s_z) = (1,1,1), (1,−1,−1), (−1,1,−1), (−1,−1,1). The e bend has two orthonormal displacement patterns. Ligand by ligand they are

q_θ = (−s_x, −s_y, 2s_z)/√24,  q_ε = (s_x, −s_y, 0)/√8.

Summed over the ligands, the squared lengths are 4·6/24 = 1 and 4·2/8 = 1. Each displacement is perpendicular to its bond, since −1−1+2 = 0 and 1−1 = 0. The displacements add to zero, so the metal stays at rest and the kinetic energy is (m/2)(Q̇_θ² + Q̇_ε²), with m the mass of one ligand. Positive Q_θ moves the ligands towards the z axis.

The assumptions are as follows.

(A1) The single d electron occupies the e orbitals d_z² and d_x²−y², which lie below t2. Mixing with t2 and spin-orbit coupling are omitted.

(A2) The elastic energy is harmonic, with force constant K > 0, and other vibrations do not mix with the e bend.

(A3) The electronic matrix is linear in Q_θ and Q_ε, with coefficient F ≠ 0.

Under (A2) the elastic energy is isotropic, because a quadratic form in two coordinates that is unchanged by a 120° rotation is a multiple of Q_θ² + Q_ε².

**Theorem.** Under (A1)–(A3) the lower potential sheet has its minimum

E_min = −F²/(2K)

at every point of the circle Q_θ² + Q_ε² = (F/K)², and nowhere else. The energy is measured from the tetrahedron with relaxed bond length. The stabilisation is E_JT = F²/(2K).

The continuous ring belongs to this linear model. Tetrahedral symmetry alone does not require it, as the section on warping shows.

**Lemma 1 (the modes that couple).** Within the e orbitals, only the a1 and e vibrations have linear coupling.

Proof. Write the orbital functions as

θ = (2z² − x² − y²)/2,  ε = (√3/2)(x² − y²).

The cyclic change (x,y,z) → (y,z,x) turns θ into

(2x² − y² − z²)/2 = −θ/2 + (√3/2)ε,

so the pair rotates through 120°. The mirror x↔y leaves θ unchanged and reverses ε.

Without spin-orbit coupling the orbitals can be taken real, and the electronic matrix is real and symmetric. Its three independent entries transform as θ², ε² and θε. The sum θ² + ε² is invariant, so it has the symmetry species A1. To see how the rest transforms, set θ = cos α and ε = sin α. Then

(θ² − ε², −2θε) = (cos 2α, −sin 2α),

a vector at angle −2α. Raising α by 120° lowers this angle by 240°, which is the same as raising it by 120°. The mirror acts correctly too, so this pair transforms as E. The matrix therefore contains A1 + E. The energy operator is invariant, so a coordinate can multiply a matrix linearly only if both have the same symmetry. The vibrations of the molecule are a1 + e + 2t2, and the t2 modes drop out. ∎

The a1 coordinate s shifts both orbitals equally. Its energy K₁s²/2 + F₁s has a minimum at s = −F₁/K₁ whatever the values of Q_θ and Q_ε. That minimum is the energy zero of the theorem.

**Lemma 2 (the form of the coupling).** In the basis (d_z², d_x²−y²) the linear coupling is

H₁ = F(Q_θσ_z − Q_εσ_x),  σ_z = diag(1, −1),  σ_x = [[0,1],[1,0]].

Proof. Start from H₁ = Q_θA + Q_εB. The mirror keeps Q_θ and reverses Q_ε, and it acts on the orbitals as σ_z. Hence σ_zAσ_z = A and σ_zBσ_z = −B, so that

A = aI + bσ_z,  B = cσ_x.

The patterns q_θ and q_ε are the gradients of θ and ε at the ligand positions, both divided by √24. The coordinates therefore rotate as the orbitals do. With R(β) = [[cos β, −sin β],[sin β, cos β]], invariance means H₁(RQ) = R H₁(Q) Rᵀ. Direct multiplication gives

Rσ_zRᵀ = cos 2β σ_z + sin 2β σ_x.

For Q = (1, 0) the condition reads

cos β (aI + bσ_z) + c sin β σ_x = aI + b(cos 2β σ_z + sin 2β σ_x).

Put β = 120°. The I terms give −a/2 = a, so a = 0. The σ_z terms agree, since both cosines are −1/2. The σ_x terms give c√3/2 = −b√3/2, so c = −b. Name b = F. ∎

The lemma was tested on a ligand field of point charges of magnitude 1 e at 0.21 nm, with ⟨r²⟩ = 0.005 nm² and ⟨r⁴⟩ = 5·10⁻⁵ nm⁴ for the d electron. The field was differentiated numerically in all twelve ligand coordinates. To within 10⁻⁵ of |F|, half the difference of the diagonal e elements had gradient Fq_θ, and the off-diagonal element had gradient −Fq_ε. The value found was F = 2.6 eV/nm.

**Proof of the theorem**

Set Q_θ = ρ cos φ and Q_ε = ρ sin φ. Because σ_z² = σ_x² = I and σ_zσ_x + σ_xσ_z = 0,

H₁² = F²(Q_θ² + Q_ε²)I = F²ρ²I.

H₁ has zero trace, so its eigenvalues are +|F|ρ and −|F|ρ. With the elastic energy the sheets are

E± = Kρ²/2 ± |F|ρ.

Completing the square in the lower sheet gives

E₋ = (K/2)(ρ − |F|/K)² − F²/(2K).

The first term is non-negative and vanishes only at ρ₀ = |F|/K. The angle φ does not appear. ∎

**Remark 1 (energy balance and curvature).** On the ring the electron gains |F|ρ₀ = 2E_JT and the bends cost Kρ₀²/2 = E_JT. The vertical gap to the upper sheet is 2|F|ρ₀ = 4E_JT. The radial curvature is K. A tangential step t changes the radius by t²/(2ρ₀) to leading order and the energy by Kt⁴/(8ρ₀²), so the tangential curvature is zero. A frequency calculation on this sheet would find one bend with ω = √(K/m) and one with zero frequency.

**Remark 2 (the electron along the ring).** For F > 0 the lower state is

|−⟩ = sin(φ/2)|d_z²⟩ + cos(φ/2)|d_x²−y²⟩.

At φ = 0 the tetrahedron is elongated along z and the electron is in d_x²−y². At φ = 180° it is flattened and the electron is in d_z². One full circuit reverses the sign of |−⟩. The product of overlaps between neighbouring states in 120 steps around the ring was −0.96. Its sign shows the reversal, and its modulus, cos(1.5°) raised to the power 120, tends to 1 for finer steps.

**Moving nuclei**

**Proposition 1.** In the linear model every vibronic level is at least doubly degenerate, apart from spin.

Proof. The matrix cos φ σ_z − sin φ σ_x equals R(−φ/2)σ_zR(φ/2). Rotating the nuclei by α and the orbitals by −α/2 thus leaves the Hamiltonian unchanged. Since R(β) = exp(−iβσ_y), the conserved quantity is

j = −i∂/∂φ − σ_y/2.

The first term has integer values and the second ±1/2, so j is half-odd. Complex conjugation leaves the real Hamiltonian unchanged and reverses j. As j is never zero, the states j and −j form a pair. ∎

**Proposition 2.** Let S = E_JT/(ħω). Relative to the zero-point level ħω of the uncoupled two-dimensional bend, the ground level is lowered by 2E_JT to leading order for S ≪ 1, and by E_JT + ħω/2 for S ≫ 1, up to terms that vanish as 1/S.

Proof for weak coupling. Each coordinate connects the zero-point state to a state with one quantum, with squared matrix element ħ/(2mω). Second-order perturbation theory gives, for each coordinate,

−F² · ħ/(2mω) · 1/(ħω) = −F²/(2mω²) = −F²/(2K) = −E_JT.

Cross terms vanish because the quantum sits in a different coordinate. The two coordinates give −2E_JT.

Proof for strong coupling. The gap 4E_JT is then large compared with ħω, and the nuclei stay on the lower sheet. Write the wavefunction as u(ρ)ρ^(−1/2)exp(ijφ)|−⟩. Since |−⟩ reverses sign on a circuit, the exponential must too, and j is half-odd. In the angular part, ⟨−|∂_φ|−⟩ = 0 and ⟨−|∂²_φ|−⟩ = −1/4, which together give (ħ²/2mρ²)(j² + 1/4). The factor ρ^(−1/2) contributes −ħ²/(8mρ²) in the radial part. The quarters cancel, and

−(ħ²/2m)u″ + [ħ²j²/(2mρ²) + E₋(ρ)]u = Eu.

Near ρ₀ this is a one-dimensional oscillator:

E ≈ −E_JT + ħω/2 + ħ²j²/(2mρ₀²).

Since ρ₀² = 2E_JT/K, the last term equals j²ħω/(4S) and vanishes as S grows. Subtracting E from ħω gives the stated lowering. ∎

The spacing from |j| = 1/2 to 3/2 follows from (9/4 − 1/4)/2 = 1:

E(3/2) − E(1/2) ≈ ħ²/(mρ₀²).

Radial zero-point motion corrects it. With ⟨(ρ−ρ₀)²⟩/ρ₀² = 1/(4S), the average of ρ₀²/ρ² is about 1 + 3/(4S).

Diagonalisation of the full two-sheet problem agrees with these limits. At S = 0.001 the lowering was 1.998 E_JT. At S = 10 it exceeded E_JT by 0.493ħω, against 1/2 − 1/(16S) = 0.494. The spacing divided by ħ²/(mρ₀²) was 1.145 at S = 5 and 1.076 at S = 10, against 1.150 and 1.075.

**When the ring breaks**

**Proposition 3.** Add the quadratic coupling allowed by symmetry, with coefficient G. For F > 0 and 0 < G < K/2 the ring is replaced by three equivalent minima, separated by barriers

B = 2F²G/(K² − 4G²).

Proof. By the argument of Lemma 1, the pair (Q_θ² − Q_ε², −2Q_θQ_ε) transforms as (Q_θ, Q_ε). Putting it into Lemma 2 gives

H₂ = G[(Q_θ² − Q_ε²)σ_z + 2Q_θQ_εσ_x].

The coefficients of σ_z and σ_x in H₁ + H₂ are Fρ cos φ + Gρ² cos 2φ and −Fρ sin φ + Gρ² sin 2φ. In the sum of their squares, the cross term contains cos φ cos 2φ − sin φ sin 2φ = cos 3φ. Hence

E₋ = Kρ²/2 − ρ√(F² + G²ρ² + 2FGρ cos 3φ).

At fixed ρ > 0 this energy falls as cos 3φ rises. The minima thus lie at φ = 0, 120° and 240°, where the root is F + Gρ:

E₋ = (K − 2G)ρ²/2 − Fρ, with minimum −F²/[2(K − 2G)].

The highest points of the path along the radial minima have cos 3φ = −1. There the root is |F − Gρ|. For ρ < F/G,

E₋ = (K + 2G)ρ²/2 − Fρ, with minimum −F²/[2(K + 2G)].

Its radius F/(K + 2G) is below F/G, as required. For ρ > F/G the energy is (K − 2G)ρ²/2 + Fρ, which is positive. The difference of the two energies is

(F²/2)·4G/(K² − 4G²) = 2F²G/(K² − 4G²). ∎

A negative G, with |G| < K/2, moves the minima from cos 3φ = +1 to cos 3φ = −1, that is, to the flattened shapes. A cubic elastic term Aρ³cos 3φ is also allowed. To first order, for F > 0, the energy on the ring varies as (Aρ₀³ − Gρ₀²)cos 3φ, so the two effects may add or cancel. At this order they cancel completely when A = G/ρ₀.

In a calculation, the energy difference between the optimised elongated and flattened structures measures this warping directly. In the linear model it would be zero.

**Remark 3 (spin-orbit coupling).** Let V = ζL·S, and let Δ be the gap from e to t2. The operator L has symmetry T1, which does not occur in E×E = A1 + A2 + E, so V has no matrix elements within e. For a d electron L·S has eigenvalues 1 and −3/2, both of which satisfy

(L·S)² = 3/2 − (L·S)/2.

Within e the last term vanishes, so (L·S)² is 3/2 times the identity, with all intermediate states in t2. The second-order shift is −3ζ²/(2Δ) for all four spin-orbital states. At this order the quartet does not split, and no direction on the ring is preferred. Distortion of the t2 orbitals and spin-orbit-induced coupling to t2 vibrations are outside this estimate.

**Worked example**

Take round model parameters: K = 200 eV/nm², F = 2 eV/nm, m = 35 u and bond length 0.21 nm. Then

ρ₀ = 2/200 = 0.010 nm,
E_JT = 2²/(2·200) = 0.010 eV = 10 meV, or 0.96 kJ/mol.

The gap on the ring is 40 meV. Each ligand moves by ρ₀/2 = 0.005 nm, because |q_θ|² = 6/24 for one ligand. Seen from the metal this is 0.005/0.21 rad, or 1.4°. At φ = 0 the two bond angles bisected by z shrink from 109.5° to 106.7°, and the other four open to 110.9°. At φ = 180° the angles are 112.2° and 108.1°.

The vibrational quantum is ħ√(K/m) = 15.5 meV, so S = 10/15.5 = 0.65. Neither limit of Proposition 2 is good here. The computed lowering is 14.7 meV, below both the weak-coupling value of 20 meV and the strong-coupling value of 10 + 7.7 = 17.7 meV. The first vibronic spacing is 8.6 meV, against 11.9 meV from ħ²/(mρ₀²).

For warping choose G = 0.05K = 10 eV/nm². The minimum and the saddle are

−4/(2·180) eV = −11.1 meV,
−4/(2·220) eV = −9.1 meV,

and the barrier is 2.0 meV. A harmonic treatment would miss the motion between the wells and describe only one minimum. To leading order its tangential curvature is 9G = 90 eV/nm², from −Gρ₀²cos 3φ. This gives a quantum of 15.5·√(90/200) ≈ 10 meV and a zero-point energy of about 5 meV, more than the barrier itself.

The vibronic levels lead to the same conclusion. Warping splits the first excited pair into levels 7.0 and 10.2 meV above the ground doublet. States localised in three deep wells would instead form a doublet and a singlet whose separation tends to zero. The lowest singlet here is 7.0 meV away, several times the barrier, so the ground state is not confined to one well.

At 300 K, kT is 25.9 meV, larger than both E_JT and the barrier. Weighting each sheet classically by ∫exp(−E±/kT)ρ dρ puts 9.6 % of the molecules on the upper sheet. The estimate is rough, since ħω is 0.6 kT, but it shows that thermal motion is not confined to the ring.

With ζ = 30 meV and Δ = 1 eV the second-order spin-orbit shift is −1.5·0.03²/1 eV = −1.35 meV. Diagonalisation in the whole d shell gives −1.37 meV.

**Comparison with the real molecule**

The model parameters are round values chosen for illustration, and none is fitted to measurements on VCl4. The point-charge field gives F = 2.6 eV/nm, which would raise E_JT to 2.6²/400 eV ≈ 17 meV. The same field gives Δ = 0.13 eV, far below the 1 eV adopted. The field leaves out covalent bonding, and its size depends on the assumed charge and radial averages, so its F supports the order of magnitude and no more. Linearity is also an approximation: a quadratic coupling of G = 0.05K, chosen here for illustration, lowers the minimum by 1.1 meV, about a tenth of E_JT. The sign of G is also a choice. Together with the cubic term A it decides whether the minima are elongated or flattened, and the example does not settle this for VCl4. A molecule bound to a surface without a threefold axis has no symmetry-required e degeneracy, and the theorem does not apply to it.

For parameters like these, the depth of the optimised distorted structure below the tetrahedron gives E_JT to within about half the warping barrier (11.1 meV against 10 meV in the example; the mean of the elongated and flattened depths is 10.1 meV), but the structure is not a rigid molecule with ordinary harmonic bends. The two e-bend coordinates should be treated together with both electronic states, while the other vibrations may be kept harmonic to the extent that (A2) holds. A static distorted structure becomes a fair picture when the barrier is large compared with both the tangential zero-point energy and kT. In the worked example the barrier is 2.0 meV, against a tangential zero-point energy of about 5 meV and kT = 25.9 meV.

Computed results

```
Force constant K: 200.0 eV/nm^2
Linear coupling F: 2.00 eV/nm
Ligand mass: 35.0 u
Bond length: 0.210 nm
Temperature: 300 K
Jahn-Teller stabilisation: 10.000 meV
Same stabilisation: 0.965 kJ/mol
Ring radius: 0.01000 nm
Numerical energy spread on linear ring: 3.5e-15 meV
Radial curvature: 200.000 eV/nm^2
Tangential curvature at finite step: 0.0050 eV/nm^2
Vertical gap on ring: 40.000 meV
Overlap product after one circuit, 120 steps: -0.960 (no unit)
Displacement of each ligand: 0.00500 nm
Tetrahedral bond angle: 109.47 deg
Elongated, two angles bisected by z: 106.74 deg
Elongated, other four angles: 110.85 deg
Flattened, two angles bisected by z: 112.20 deg
Flattened, other four angles: 108.12 deg
Vibrational quantum: 15.455 meV
Stabilisation / vibrational quantum: 0.647 (no unit)
Vibronic ground-level lowering: 14.723 meV
First linear vibronic spacing: 8.593 meV
Strong-coupling rotor estimate of spacing: 11.943 meV
Weak-coupling lowering / stabilisation, S=0.001: 1.9980 (no unit)
Strong-coupling extra lowering, S=10: 0.4932 vibrational quanta
Actual / rotor spacing, S=5: 1.1452 (no unit)
Actual / rotor spacing, S=10: 1.0763 (no unit)
Quadratic coupling G: 10.00 eV/nm^2
Warped minimum energy: -11.111 meV
Warped saddle energy: -9.091 meV
Warping barrier: 2.020 meV
Warped minima at phi: 0, 120, 240 deg
Warped first vibronic spacing: 7.010 meV
Warped second vibronic spacing: 10.185 meV
Thermal energy kT: 25.852 meV
Classical upper-sheet fraction: 0.0958 (no unit)
Spin-orbit constant zeta: 30.0 meV
Ligand-field splitting Delta: 1.00 eV
Spin-orbit shift, full diagonalization: -1.3687 meV
Spin-orbit shift, second order: -1.3500 meV
Point-charge ligand charge magnitude: 1.0 e
Point-charge mean r^2: 0.0050 nm^2
Point-charge mean r^4: 5.0e-05 nm^4
Point-charge estimate of F: 2.615 eV/nm
Point-charge estimate of Delta: 0.131 eV
```
